# Why half a trap-level shift reaches the multiphonon capture barrier: verification in Python

```python
# Result under test: for two lattice-energy parabolas of equal curvature,
#   V1 = lam*u^2            (empty trap, electron at the electrode Fermi energy)
#   V2 = lam*(u-1)^2 + D    (filled trap)
# the classical capture barrier is B = (lam+D)^2/(4*lam), so dB/dD = 1/2 at D = 0.
# u: lattice coordinate in units of the distance between minima
# lam: relaxation energy (eV); D: filled minimum minus empty minimum (eV)
# Energies in eV, lengths in nm, fields in V/nm inside the program (1 MV/cm = 0.1 V/nm).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, ive

K_B = const.k / const.e
lam, phonon = 1.2, 0.05
depth, thickness = 1.0, 5.0
field_start, field_end = 0.10, 0.15
temp, temp_hot = 300.0, 358.0
kT, kT_hot = K_B * temp, K_B * temp_hot


def barrier_formula(D):
    return (lam + D) ** 2 / (4 * lam)


def crossing(v1, v2):
    return brentq(lambda u: v1(u) - v2(u), 0.0, 1.0, xtol=1e-14)


def barrier_numeric(v1, v2):
    """Crossing energy above the minimum of v1, both found numerically."""
    well = minimize_scalar(v1, bounds=(-0.5, 0.5), method="bounded",
                           options={"xatol": 1e-10})
    return v1(crossing(v1, v2)) - well.fun


def parabola_empty(u):
    return lam * u ** 2


def parabola_filled(D, ratio=1.0):
    return lambda u: ratio * lam * (u - 1) ** 2 + D


def slope(function, D, h=1e-3):
    return (function(D + h) - function(D - h)) / (2 * h)


# Barrier, crossing position and share, from numerical crossings
def equal_barrier(D):
    return barrier_numeric(parabola_empty, parabola_filled(D))


for D in (-0.9, -0.3, -0.05, 0.0, 0.05, 0.4, 0.9):
    u_cross = crossing(parabola_empty, parabola_filled(D))
    assert abs(equal_barrier(D) - barrier_formula(D)) < 1e-10
    assert abs(u_cross - 0.5 * (1 + D / lam)) < 1e-10
    assert abs(slope(equal_barrier, D) - u_cross) < 1e-7
    reverse = barrier_numeric(parabola_empty, parabola_filled(-D))
    assert abs(equal_barrier(D) - reverse - D) < 1e-10


# Slope rule for two unlike anharmonic curves
def odd_empty(u):
    return lam * (u ** 2 + 0.3 * u ** 3)


def odd_filled(D):
    return lambda u: lam * (1.4 * (u - 1) ** 2 + 0.2 * (u - 1) ** 4) + D


u0 = crossing(odd_empty, odd_filled(0.1))
s1 = lam * (2 * u0 + 0.9 * u0 ** 2)
s2 = lam * (2.8 * (u0 - 1) + 0.8 * (u0 - 1) ** 3)
odd_share = slope(lambda D: barrier_numeric(odd_empty, odd_filled(D)), 0.1)
assert abs(odd_share - s1 / (s1 - s2)) < 1e-5
assert abs(odd_share - 0.5) > 0.01


# Mirror-image anharmonic curves keep the half
def mirror_empty(u):
    return lam * (u ** 2 - 0.3 * u ** 3)


mirror_share = slope(lambda D: barrier_numeric(
    mirror_empty, lambda u: mirror_empty(1 - u) + D), 0.0)
assert abs(mirror_share - 0.5) < 1e-7


# Unequal curvature at resonance
def unequal_share(ratio):
    return slope(lambda D: barrier_numeric(
        parabola_empty, parabola_filled(D, ratio)), 0.0)


for ratio in (0.5, 0.8, 1.5):
    assert abs(unequal_share(ratio) - 1 / (1 + np.sqrt(ratio))) < 1e-5

# A linear force common to both curves only adds to the level shift
tilt, D_tilt = 0.05, -0.03
tilted = barrier_numeric(lambda u: parabola_empty(u) - tilt * u,
                         lambda u: parabola_filled(D_tilt)(u) - tilt * u)
assert abs(tilted - barrier_formula(D_tilt - tilt)) < 1e-10


# Quantum nuclei: closed form for p emitted phonons
def quantum_weight(p, S, x):
    """S: Huang-Rhys factor; x: phonon energy over kT."""
    z = S / np.sinh(x / 2)
    return np.exp(-S / np.tanh(x / 2) + z + p * x / 2) * ive(abs(p), z)


def classical_density(D, thermal):
    return (np.exp(-barrier_formula(D) / thermal)
            / np.sqrt(4 * np.pi * lam * thermal))


huang_rhys = lam / phonon
size, kept = 260, 60
levels = np.arange(size)
ladder = np.diag(np.sqrt(levels[1:]), 1)
displaced = (np.diag(levels + huang_rhys)
             - np.sqrt(huang_rhys) * (ladder + ladder.T))
energies, vectors = np.linalg.eigh(displaced)
assert np.max(np.abs(energies[:kept] - levels[:kept])) < 1e-6
overlap2 = vectors ** 2


def level_sum(p):
    x = phonon / kT
    start = np.arange(max(0, -p), kept - max(0, p))
    weights = np.exp(-x * start) * (1 - np.exp(-x))
    return np.sum(weights * overlap2[start, start + p])


for p in (-3, -1, 0, 1, 3):
    closed = quantum_weight(p, huang_rhys, phonon / kT)
    assert abs(level_sum(p) / closed - 1) < 1e-6
half_quantum = kT * np.log(level_sum(1) / level_sum(-1)) / (2 * phonon)
assert abs(half_quantum - 0.5) < 1e-6

# Soft phonons recover the classical barrier; the residue is of order 1 percent
soft = 0.005
for p in (-10, 0, 10):
    soft_density = quantum_weight(p, lam / soft, soft / kT) / soft
    assert abs(soft_density / classical_density(-p * soft, kT) - 1) < 0.02

# Metal electrode: sum over electron energies measured from the Fermi energy
grid = np.linspace(-2.5, 2.5, 20001)
step = grid[1] - grid[0]


def metal_capture(D):
    return step * np.sum(expit(-grid / kT)
                         * np.exp(-(lam + D - grid) ** 2 / (4 * lam * kT)))


def metal_emission(D):
    return step * np.sum(expit(grid / kT)
                         * np.exp(-(lam - D + grid) ** 2 / (4 * lam * kT)))


for D in (-0.05, 0.1):
    ratio = metal_capture(D) / metal_emission(D)
    assert abs(ratio * np.exp(D / kT) - 1) < 1e-6
metal_share = -kT * slope(lambda D: np.log(metal_capture(D)), 0.0)
assert abs(metal_share - 0.5) < 1e-6

# Worked example
D_end = -depth * (field_end - field_start)
B0, B1 = equal_barrier(0.0), equal_barrier(D_end)
dB = B1 - B0
E0, E1 = B0, B1 - D_end
u_end = crossing(parabola_empty, parabola_filled(D_end))
assert abs(dB / D_end - 0.5 * (0.5 + u_end)) < 1e-8
assert abs((dB - (E1 - E0)) - D_end) < 1e-12

# Effects outside the model
assert abs(D_end + phonon) < 1e-12  # the shift equals one phonon here
tunnel_gain = level_sum(0) / phonon / classical_density(0.0, kT)
quantum_change = -kT * np.log(level_sum(1) / level_sum(0))
metal_change = -kT * np.log(metal_capture(D_end) / metal_capture(0.0))

edge, mass = 2.0, 0.2
wave = np.sqrt(2 * mass * const.m_e * const.e) / const.hbar * 1e-9


def tunnel_exponent(field):
    return 2 * wave * quad(lambda z: np.sqrt(edge - field * z), 0, depth)[0]


electron_gain = np.exp(tunnel_exponent(field_start) - tunnel_exponent(field_end))

ion_mass = 16 * const.atomic_mass
omega = phonon * const.e / const.hbar
displacement = np.sqrt(2 * lam * const.e / ion_mass) / omega * 1e9
ion_shift = (field_end - field_start) * displacement

coupling = 0.005


def adiabatic_barrier(D):
    def lower(u):
        a, b = parabola_empty(u), parabola_filled(D)(u)
        return (a + b) / 2 - np.sqrt((a - b) ** 2 / 4 + coupling ** 2)
    opts = {"xatol": 1e-10}
    top = minimize_scalar(lambda u: -lower(u), bounds=(0.3, 0.7),
                          method="bounded", options=opts)
    well = minimize_scalar(lower, bounds=(-0.3, 0.3),
                           method="bounded", options=opts)
    return -top.fun - well.fun


# Lower adiabatic curve only: at this coupling the lattice rarely follows it,
# so the capture barrier of the example stays at the crossing.
# Mixing shifts the wells by coupling^2/lam, so the half holds to about 1e-5
adiabatic_share = slope(adiabatic_barrier, 0.0, 0.01)
assert abs(adiabatic_share - 0.5) < 1e-4
breakdown = 0.4

print("INPUTS (rough typical values)")
print(f"relaxation energy: {lam:.2f} eV")
print(f"phonon energy: {phonon:.3f} eV")
print(f"Huang-Rhys factor: {huang_rhys:.1f}")
print(f"trap depth: {depth:.1f} nm; film: {thickness:.1f} nm")
print(f"field: {10*field_start:.1f} to {10*field_end:.1f} MV/cm")
print(f"film voltage change: {(field_end-field_start)*thickness:.3f} V")
print(f"kT at {temp:.0f} K: {kT:.5f} eV; at {temp_hot:.0f} K: {kT_hot:.5f} eV")
print("BARRIERS")
print(f"level shift D: {D_end:.4f} eV")
print(f"crossing u before: {crossing(parabola_empty, parabola_filled(0)):.4f}")
print(f"crossing u after: {u_end:.4f}")
print(f"capture barrier before: {B0:.5f} eV; after: {B1:.5f} eV")
print(f"capture barrier change: {dB:.5f} eV")
print(f"half of the shift: {D_end/2:.5f} eV")
print(f"quadratic remainder: {dB-D_end/2:.5f} eV")
print(f"share of shift in capture barrier: {dB/D_end:.4f}")
print(f"emission barrier before: {E0:.5f} eV; after: {E1:.5f} eV")
print(f"emission barrier change: {E1-E0:.5f} eV")
print("RATE FACTORS (after / before)")
print(f"capture, {temp:.0f} K: {np.exp(-dB/kT):.3f}")
print(f"capture if exactly half, {temp:.0f} K: {np.exp(-D_end/2/kT):.3f}")
print(f"capture if whole shift counted: {np.exp(-D_end/kT):.3f}")
print(f"emission, {temp:.0f} K: {np.exp(-(E1-E0)/kT):.3f}")
print(f"capture/emission ratio, {temp:.0f} K: {np.exp(-(dB-(E1-E0))/kT):.3f}")
print(f"capture, {temp_hot:.0f} K: {np.exp(-dB/kT_hot):.3f}")
print("LOCAL SHARE dB/dD AWAY FROM RESONANCE")
for D in (-0.6, -0.3, 0.0, 0.3, 0.6):
    print(f"D = {D:+.1f} eV: {slope(equal_barrier, D):.3f}")
print("EFFECTS OUTSIDE THE MODEL")
print(f"nuclear tunnelling, rate gain at resonance (one mode, one electron level): {tunnel_gain:.2f}")
print(f"apparent barrier change, quantum nuclei: {quantum_change:.5f} eV")
print(f"share at resonance, quantum nuclei: {half_quantum:.4f}")
print(f"apparent barrier change, metal spread (constant coupling): {metal_change:.5f} eV")
print(f"share at resonance, metal spread (constant coupling): {metal_share:.4f}")
print(f"oxide barrier: {edge:.1f} eV; tunnel mass: {mass:.1f} m_e (rough)")
print(f"electron tunnelling gain from field: {electron_gain:.3f}")
print(f"same as a barrier change: {-kT*np.log(electron_gain):.5f} eV")
print(f"share if filled/empty curvature is 0.8: {unequal_share(0.8):.4f}")
print(f"lattice displacement, 16 u mode: {displacement:.4f} nm")
print(f"extra level shift, one charge on mode: {ion_shift:.5f} eV")
print(f"assumed electronic coupling: {coupling:.4f} eV")
print(f"lowering of the adiabatic barrier (rarely followed here): {B0-adiabatic_barrier(0.0):.5f} eV")
print(f"share at resonance, adiabatic barrier: {adiabatic_share:.5f}")
print(f"rough breakdown field: {10*breakdown:.1f} MV/cm")
print(f"final field / breakdown field: {field_end/breakdown:.3f}")
print("done: every assertion held")
```

Running it gives:

```
INPUTS (rough typical values)
relaxation energy: 1.20 eV
phonon energy: 0.050 eV
Huang-Rhys factor: 24.0
trap depth: 1.0 nm; film: 5.0 nm
field: 1.0 to 1.5 MV/cm
film voltage change: 0.250 V
kT at 300 K: 0.02585 eV; at 358 K: 0.03085 eV
BARRIERS
level shift D: -0.0500 eV
crossing u before: 0.5000
crossing u after: 0.4792
capture barrier before: 0.30000 eV; after: 0.27552 eV
capture barrier change: -0.02448 eV
half of the shift: -0.02500 eV
quadratic remainder: 0.00052 eV
share of shift in capture barrier: 0.4896
emission barrier before: 0.30000 eV; after: 0.32552 eV
emission barrier change: 0.02552 eV
RATE FACTORS (after / before)
capture, 300 K: 2.578
capture if exactly half, 300 K: 2.630
capture if whole shift counted: 6.918
emission, 300 K: 0.373
capture/emission ratio, 300 K: 6.918
capture, 358 K: 2.211
LOCAL SHARE dB/dD AWAY FROM RESONANCE
D = -0.6 eV: 0.250
D = -0.3 eV: 0.375
D = +0.0 eV: 0.500
D = +0.3 eV: 0.625
D = +0.6 eV: 0.750
EFFECTS OUTSIDE THE MODEL
nuclear tunnelling, rate gain at resonance (one mode, one electron level): 2.48
apparent barrier change, quantum nuclei: -0.02438 eV
share at resonance, quantum nuclei: 0.5000
apparent barrier change, metal spread (constant coupling): -0.02453 eV
share at resonance, metal spread (constant coupling): 0.5000
oxide barrier: 2.0 eV; tunnel mass: 0.2 m_e (rough)
electron tunnelling gain from field: 1.042
same as a barrier change: -0.00107 eV
share if filled/empty curvature is 0.8: 0.5279
lattice displacement, 16 u mode: 0.0501 nm
extra level shift, one charge on mode: 0.00250 eV
assumed electronic coupling: 0.0050 eV
lowering of the adiabatic barrier (rarely followed here): 0.00498 eV
share at resonance, adiabatic barrier: 0.49998
rough breakdown field: 4.0 MV/cm
final field / breakdown field: 0.375
done: every assertion held
```
